# Fermi-Level Shift of Neutral Graphene Screening a Ferroelectric Surface

## The situation

A ferroelectric film polarized towards its upper surface carries positive bound charge there. If a sheet of graphene lies on that surface and is wired to the electrode below the film, electrons flow into the graphene and screen the bound charge. In an ideal metal this would cost no voltage inside the electrode. In neutral graphene the density of states falls to zero at the Fermi level, so there are few states nearby and the added electrons must fill an appreciable range of energy above it. The Fermi level rises, and the voltage this takes is missing from the screening, which leaves a field in the film that opposes the polarization.

Two questions follow. How does the voltage depend on the charge in the graphene, and how much charge does the graphene take up for a given polarization? The first answer is a square root. The second shows that the square root does not simply carry over to the polarization.

## Counting states

Take uniform graphene at zero temperature, neutral before screening, with independent electrons in the bands

$$E_\pm(k)=\pm\hbar v k ,$$

where $k$ is measured from the corner of the Brillouin zone (the Dirac point) and $v$ is the Dirac velocity. Energies are measured from the Dirac point, where the Fermi level of neutral graphene lies.

Let $n>0$ be the number of added electrons per area. They fill a disc of radius $k_F$ in the upper band. The density of $k$ points per unit area of sample is $1/(2\pi)^2$, and each point holds four electrons, from two spins and two inequivalent zone corners:

$$n=4\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{\pi},\qquad k_F=\sqrt{\pi n}.$$

The Fermi level is the energy at the edge of the disc,

$$\mu=\hbar v k_F=\hbar v\sqrt{\pi n}.$$

Write $\sigma=en$ for the magnitude of the screening charge per area, with $e>0$. The quantum-capacitance voltage is

$$V_q=\frac{\mu}{e}=A\sqrt{\sigma},\qquad A=\frac{\hbar v}{e}\sqrt{\frac{\pi}{e}} .$$

This is the square-root law. It reflects two facts: in two dimensions the number of states grows as $k_F^2$, while the energy grows as $k_F$. If the polarization is reversed, holes fill a disc in the lower band. The bands are symmetric, so at the same density $\mu$ changes sign and keeps its magnitude. In the capacitor below, the density stays the same only if the trapped charge reverses with the polarization and the work functions are equal.

**Neutrality matters.** If the sheet already holds $n_0$ electrons per area, adding $n$ more shifts the level by

$$\Delta\mu=\hbar v\sqrt{\pi}\left(\sqrt{n_0+n}-\sqrt{n_0}\right)\approx\frac{\hbar v\sqrt{\pi}\,n}{2\sqrt{n_0}}\quad(n\ll n_0),$$

which is linear in the added charge.

## The quantum capacitance

Solving for the density gives $n=\mu^2/(\pi\hbar^2v^2)$. The density of states at the Fermi level is therefore

$$D=\frac{dn}{d\mu}=\frac{2\mu}{\pi\hbar^2v^2}=\frac{2n}{\mu}.$$

Since $d\sigma=e\,dn$ and $dV_q=d\mu/e$, the differential quantum capacitance per area is

$$C_q=\frac{d\sigma}{dV_q}=e^2D=\frac{2e^2n}{\mu}=\frac{2\sigma}{V_q}.$$

It is twice the ratio $\sigma/V_q$, because the voltage is not proportional to the charge. In this model it vanishes at neutrality.

## Charge and field in the capacitor

Let $z$ point from the back electrode to the graphene. The film has thickness $d$, background relative permittivity $\epsilon_b$ and a fixed, uniform polarization $P>0$. Between film and graphene is a gap of thickness $t$ and relative permittivity $\epsilon_i$. Charge trapped at the upper film surface has density $-s$, so the net charge there is

$$S=P-s>0 .$$

An opposite trapped charge $+s$ sits at the lower surface. There is no field above the graphene, and for now the back electrode is an ideal metal.

Gauss's law across the graphene, whose charge is $-\sigma$, reads $0-D_{\rm gap}=-\sigma$. The gap field is therefore

$$E_i=\frac{\sigma}{\epsilon_0\epsilon_i}.$$

In the film the displacement is $\epsilon_0\epsilon_bE_f+P$. Across the upper film surface it jumps by the trapped charge:

$$\sigma-(\epsilon_0\epsilon_bE_f+P)=-s\quad\Rightarrow\quad E_f=\frac{\sigma-S}{\epsilon_0\epsilon_b}.$$

The two electrodes are wired together, so an electron has the same electrochemical potential in both. Let the back electrode and neutral graphene have the same work function $W$, and let $\phi_b$ and $\phi_g$ be their electrostatic potentials. Then

$$-W-e\phi_b=-W-e\phi_g+\mu\quad\Rightarrow\quad \frac{\mu}{e}=\phi_g-\phi_b=-(E_fd+E_it).$$

Hence

$$E_fd+E_it+V_q=0,\qquad E_f=-\frac{V_{\rm gap}+V_q}{d},\qquad V_{\rm gap}=E_it .$$

The film field is negative, so it opposes $P$. The gap and the graphene both contribute to this depolarizing field.

Define the capacitances per area $C_f=\epsilon_0\epsilon_b/d$ and $C_i=\epsilon_0\epsilon_i/t$. Then $E_fd=(\sigma-S)/C_f$ and $V_{\rm gap}=\sigma/C_i$, and the voltage balance becomes

$$\frac{\sigma}{C}+A\sqrt\sigma=\frac{S}{C_f},\qquad \frac1C=\frac1{C_f}+\frac1{C_i}.$$

This is a quadratic equation for $x=\sqrt\sigma$. Its positive root is

$$x=\frac C2\left[-A+\sqrt{A^2+\frac{4S}{CC_f}}\right].$$

Multiplying and dividing by the bracket with a plus sign in front of $A$ turns the numerator into $4S/(CC_f)$. This gives

$$\sqrt\sigma=\frac{2S/C_f}{A+\sqrt{A^2+4S/(CC_f)}} .$$

## The same balance from the energy

The result can also be read as a minimum of energy. Filling the disc costs a band energy per area

$$\int_0^{k_F}\frac{2k}{\pi}\,\hbar vk\,dk=\frac{2\hbar v k_F^3}{3\pi}=\frac23 n\mu=\frac23A\sigma^{3/2}.$$

The field energies are $\tfrac12\epsilon_0\epsilon_iE_i^2t=\sigma^2/(2C_i)$ in the gap and $\tfrac12\epsilon_0\epsilon_bE_f^2d=(S-\sigma)^2/(2C_f)$ in the film. With $P$ and $s$ fixed, the part of the energy that depends on $\sigma$ is

$$U(\sigma)=\frac23A\sigma^{3/2}+\frac{\sigma^2}{2C_i}+\frac{(S-\sigma)^2}{2C_f}.$$

Setting $dU/d\sigma=A\sqrt\sigma+\sigma/C_i-(S-\sigma)/C_f$ to zero returns the voltage balance. The second derivative, $A/(2\sqrt\sigma)+1/C$, is positive, so the solution is a minimum. Electrons stop flowing when the next one would cost as much band and gap energy as it saves in the film.

## Small and large bound charge

**Small $S$.** When $4S/(CC_f)\ll A^2$, the inner root is approximately $A+2S/(ACC_f)$, and

$$V_q=A\sqrt\sigma\approx\frac{S}{C_f}\left(1+\frac{S}{A^2CC_f}\right)^{-1}\to\frac{S}{C_f}.$$

The voltage is linear in the bound charge. The graphene takes up so little charge, $\sigma\approx S^2/(AC_f)^2$, that the film keeps nearly its whole unscreened voltage. The square-root law still holds, but the charge in it is quadratic in $S$.

**Large $S$.** When $4S/(CC_f)\gg A^2$, the term $A\sqrt\sigma$ is small beside $\sigma/C$, and

$$\sigma\to S\frac{C}{C_f},\qquad V_q\to A\sqrt{\frac{SC}{C_f}} .$$

Only here does the voltage grow as the square root of the bound charge. Screening remains incomplete even in this limit if there is a gap, since then $C<C_f$.

The crossover is where the two terms on the left of the balance are equal, $A\sqrt{\sigma^*}=\sigma^*/C$:

$$\sigma^*=(AC)^2 .$$

## A worked example

Take $d=10$ nm, $\epsilon_b=30$, $P=20$ μC/cm², $t=0.3$ nm, $\epsilon_i=1$ and $v=10^6$ m/s. Let traps compensate 90% of $P$, so that $S=2$ μC/cm². The constants are

$$\hbar v=0.658\ \text{eV nm},\qquad A=0.2915\ \text{V}/(\mu\text{C/cm}^2)^{1/2},$$

$$C_f=2.656,\qquad C_i=2.951,\qquad C=1.398\ \ \mu\text{F/cm}^2 .$$

The driving voltage is $S/C_f=2/2.656=0.753$ V. In the units above,

$$\sqrt\sigma=\frac{2(0.753)}{0.2915+\sqrt{0.2915^2+4(0.753)/1.398}}=0.842,$$

so $\sigma=0.709$ μC/cm², or $n=4.43\times10^{12}$ cm⁻². Then

$$V_q=0.2915\times0.842=0.245\ \text{V},\qquad V_{\rm gap}=\frac{0.709}{2.951}=0.240\ \text{V}.$$

The film voltage is $(0.709-2)/2.656=-0.486$ V, which cancels the other two. The main results are a Fermi-level shift of 0.245 eV and a film field of $-0.49$ MV/cm. The differential quantum capacitance is $2(0.709)/0.2455=5.78$ μF/cm².

In this example the term $V_q/d$ makes up about half of the depolarizing field. Removing $V_q$ would not halve the field, however, because the charge would readjust. With $V_q$ omitted and all else fixed, $\sigma$ would be 1.053 μC/cm² and the film voltage $(1.053-2)/2.656=-0.36$ V. The quantum term thus lowers the screening charge by about a third, relative to its value without that term.

The crossover charge is $\sigma^*=0.166$ μC/cm², so the example lies above the crossover but not deep in the large-$S$ limit. The small-$S$ limit needs $S\ll A^2CC_f/4\approx0.08$ μC/cm², which means $V_q$ well below about 0.03 V. That is comparable with $k_BT/e$ at room temperature, so for these capacitances the limit $V_q\to S/C_f$ requires a cold and very uniform sheet. At 300 K thermal carriers give neutral graphene a capacitance $C_q=4\ln2\,e^2k_BT/(\pi\hbar^2v^2)\approx0.84$ μF/cm². $V_q$ is then still linear in small $S$, with the reduced slope $V_q\approx(S/C_f)/(1+C_q/C)\approx0.62\,S/C_f$.

## Temperature, band shape and interactions

**Temperature.** At fixed net charge, the number of electrons minus holes is

$$n=\frac{2}{\pi\hbar^2v^2}\int_0^\infty E\left[\frac1{e^{(E-\mu)/k_BT}+1}-\frac1{e^{(E+\mu)/k_BT}+1}\right]dE .$$

For $\mu\gg k_BT$ the second term is exponentially small. In the first, put $E=\mu\pm y$. Compared with a sharp step, electrons are gained above $\mu$ with weight $\mu+y$ and lost below it with weight $\mu-y$. The terms in $\mu$ cancel, apart from exponentially small ones, and the integral is

$$\frac{\mu^2}{2}+2\int_0^\infty\frac{y\,dy}{e^{y/k_BT}+1}=\frac{\mu^2}{2}+\frac{\pi^2}{6}(k_BT)^2 .$$

At $T=0$ the same charge gives $\mu_0^2/2$, so

$$\mu^2\approx\mu_0^2-\frac{\pi^2}{3}(k_BT)^2 .$$

At 300 K the example's level falls from 0.2455 to 0.241 eV, about 2%. Direct integration of the Fermi functions gives the same value to the digits shown. This is at fixed charge. In the shorted capacitor the charge readjusts slightly and the level is 0.242 eV, a fall of about 1.5%.

**Band shape.** A nearest-neighbour honeycomb model with lattice constant $a=0.246$ nm and the same velocity has a hopping energy of $2\hbar v/(\sqrt3\,a)=3.09$ eV. It includes the bending of the bands away from the Dirac point:

| $\sigma$ (μC/cm²) | $V_q$, linear bands (V) | $V_q$, honeycomb (V) |
|---|---|---|
| 0.5 | 0.2061 | 0.2060 |
| 2.0 | 0.4122 | 0.4116 |
| 8.0 | 0.8244 | 0.8195 |

Each fourfold increase in charge doubles the linear-band voltage. At 8 μC/cm² that voltage is 0.6% above the honeycomb value. This model keeps the two bands symmetric. Orbital overlap and second-neighbour hopping break that symmetry and shift the level more: at 8 μC/cm² an overlap of 0.129 between neighbours puts its magnitude about 3% above the linear-band value for electrons and 4% below it for holes, and a second-neighbour hopping of 0.3 eV would shift it by about 2.6%. Band shape is thus a correction of a few percent over this range.

**Exchange.** In the Hartree–Fock approximation with an unscreened Coulomb interaction, the filled lower band changes the velocity. Let $\theta$ be the angle between $\mathbf k$ and the wave vector $\mathbf q$ of a filled state. The squared overlaps of the upper and lower states at $\mathbf k$ with that state are $(1-\cos\theta)/2$ and $(1+\cos\theta)/2$. Half the difference of the two exchange energies raises the upper band by

$$\delta E(k)=\frac{e^2}{4\pi\epsilon_0\epsilon}\,\frac1{4\pi}\int\frac{\cos\theta}{|\mathbf k-\mathbf q|}\,q\,dq\,d\theta .$$

For $q\gg k$, $1/|\mathbf k-\mathbf q|\approx(1+(k/q)\cos\theta)/q$. The angular integral is then $\pi k/q^2$, and each interval $dq$ contributes $(k/4)\,dq/q$ to the integral with its prefactor $1/4\pi$. With the coupling $\alpha=e^2/(4\pi\epsilon_0\epsilon\hbar v)$, the velocity $\mu/\hbar k_F$ contains the term $(\alpha/4)\ln(\Lambda/k_F)$ relative to $v$, where $\Lambda$ is a cutoff. The electrons added to the upper band contribute an exchange energy proportional to $k_F$, by dimensions, and so no further logarithm. Between two densities,

$$\frac{\delta v}{v}\approx\frac\alpha4\ln\frac{k_1}{k_2},$$

with the higher velocity at the smaller wave vector $k_2$. Taking $\epsilon$ as the mean of the film's permittivity and 1 gives $\alpha=0.141$, and a change of about 4% per decade of density. This value assumes graphene in direct contact with a thick film and is too low for the geometry above. With the gap, the interaction at wave vector $q$ is reduced only by the factor $1-\frac{\epsilon_b-1}{\epsilon_b+1}e^{-2qt}$, which corresponds to an effective permittivity of about 4 at $q=k_F$ of the example. The exchange with the added electrons is then no longer proportional to $k_F$ and must be included. Expressed as a fraction of $10^6$ m/s, the Hartree–Fock change in $\mu/\hbar k_F$ is about 11% over the decade of density below the example and 24% over the decade above it. These unscreened figures are only indicative, because for $\Lambda=15$ nm⁻¹ the whole exchange correction to the velocity exceeds $10^6$ m/s. Including the static interband screening of neutral graphene brings them to roughly 7% and 10%, or 5% and 8% of the corrected velocity if $10^6$ m/s is taken as the bare value with that cutoff. The value 30 is also a static permittivity, and the smaller electronic one would raise the change further. The square root is therefore modified by roughly ten percent per decade of density, even if $v$ is matched at one density.

## Beside a real device

The thickness, polarization and permittivity are rough typical values for a ferroelectric hafnia-zirconia film, and 1 MV/cm is a rough coercive field. The trapped fraction is a choice, and it matters greatly. Without traps the model gives $\sigma=9.3$ μC/cm², $V_q=0.89$ V and a film field of $-4.0$ MV/cm, four times that coercive field. The gap field would then be about 105 MV/cm, or 3.1 V across 0.3 nm, against 8 MV/cm in the worked example, and the model allows no charge to cross the gap. A fixed, uniform polarization is then not a credible assumption. With the chosen traps the field is about half the coercive value, which makes the assumption reasonable but does not prove long retention. Real devices also break the assumptions of uniform charge and equal work functions. A local density change of $\pm10^{12}$ cm⁻² moves the Fermi level between 0.216 and 0.272 eV. A graphene work function 0.1 eV above that of the back electrode adds 0.1 V to the driving voltage and raises $V_q$ to 0.264 V. A back electrode with a rough effective screening length of 0.05 nm adds $0.05\ \text{nm}/\epsilon_0$ to $1/C$ and lowers $V_q$ to 0.238 V, provided the trapped charge at the lower surface mirrors the upper one, so that the electrode carries only $\sigma$. This assumption has no effect for an ideal metal but matters greatly here. If the lower surface traps $s'<s$, the electrode carries $\sigma+s-s'$ and the driving voltage drops by $(s-s')\,0.05\ \text{nm}/\epsilon_0$. With $s'=s/2$, $V_q$ falls to 0.12 V. With $s'=0$ the drop is about 1.0 V, the graphene becomes hole-doped with $V_q\approx-0.12$ V, and the film field is $-0.82$ MV/cm.

The sensitivity to trapping follows from the balance. For small changes, $d\sigma/C+dV_q=dS/C_f$ with $d\sigma=C_q\,dV_q$, so

$$dV_q=\frac{dS/C_f}{1+C_q/C}.$$

If the traps compensate 89% of $P$ instead of 90%, $S$ rises by 0.2 μC/cm², a tenth of its value. The linear estimate of the rise in voltage is $0.075/(1+5.78/1.398)\approx0.015$ V, and the full balance gives 0.014 V. A measured Fermi-level shift gives the charge in the graphene through the square-root law if $v$ is known and the shift is well above $k_BT$. A velocity 10% higher lowers the inferred charge by 17%, and at 0.05 eV and 300 K the charge is 1.7 times the square-root value. The shift gives the polarization only if the trapped charges, the gap, the film capacitance, the work-function offset and the screening in the back electrode are also known. For the shift of the example, $\epsilon_b=25$ in place of 30 changes the inferred $S$ from 2 to 1.8 μC/cm², and an offset of 0.1 eV changes it by about 0.27 μC/cm². The remaining computed values are in the numerical output below.

## Numbers as computed

```
Dirac velocity: 1e+06 m/s
hbar*v: 0.6582 eV nm
film thickness: 10 nm
film background permittivity: 30 (relative)
gap thickness: 0.3 nm
gap permittivity: 1 (relative)
polarization P: 20 uC/cm2
trapped fraction: 90 %
net bound charge S: 2 uC/cm2
A in V_q = A sqrt(sigma): 0.2915 V/(uC/cm2)^0.5
film capacitance C_f: 2.656 uF/cm2
gap capacitance C_i: 2.951 uF/cm2
series capacitance C: 1.398 uF/cm2
drive S/C_f: 0.7529 V
crossover charge sigma*: 0.166 uC/cm2
graphene charge sigma: 0.7094 uC/cm2
graphene charge if V_q omitted: 1.053 uC/cm2
graphene density n: 4.428e+12 cm^-2
Fermi wave vector: 0.373 1/nm
quantum voltage V_q: 0.2455 V
gap voltage: 0.2404 V
film voltage: -0.4859 V
film field: -0.4859 MV/cm
part of field due to V_q: -0.2455 MV/cm
differential C_q: 5.78 uF/cm2
C_q from tight binding: 5.792 uF/cm2
no traps: graphene charge: 9.285 uC/cm2
no traps: V_q: 0.8881 V
no traps: film field: -4.034 MV/cm
rough coercive field (input): 1 MV/cm
sigma (uC/cm2) | n (1e12 cm^-2) | V_q (V) | tight binding (V)
0.5 | 3.12 | 0.2061 | 0.2060
2.0 | 12.48 | 0.4122 | 0.4116
8.0 | 49.93 | 0.8244 | 0.8195
tight-binding hopping: 3.09 eV
zone count at 0.2 eV, law/actual level: 0.9999 (ratio)
zone count at 0.4 eV, law/actual level: 1.001 (ratio)
small-S test, V_q/(S/C_f): 0.9969 (ratio)
example V_q, tight binding: 0.2454 V
Fermi level at 300 K, same charge: 0.241 eV
300 K level from expansion: 0.241 eV
back-electrode screening length: 0.05 nm
V_q with back-electrode screening: 0.2381 V
work-function offset (input): 0.1 V
V_q with this offset: 0.2644 V
puddle density (input): 1e+12 cm^-2
V_q at n minus puddle density: 0.216 V
V_q at n plus puddle density: 0.2718 V
exchange coupling alpha: 0.141 (dimensionless)
velocity change per decade of n: 4.1 %
```
